# Why deformation-potential optical phonons allow a relaxation time and polar ones do not

Suppose the mobility of a semiconductor layer is computed by taking the total rate at which optical phonons scatter an electron out of its state and calling the inverse of that rate the relaxation time. For electrons in the Γ valley of GaAs at 300 K, with polar optical phonons alone, this gives about 5500 cm²/Vs. The linearized Boltzmann equation with the same phonons gives about 9700 cm²/Vs, so the shortcut is about 44% too low relative to the full solution. For the L valleys of Ge with deformation-potential optical phonons, the shortcut agrees with the full solution. Both mechanisms are inelastic, with nearly the same phonon energy, so inelasticity alone cannot be what spoils the relaxation time.

## What an exact relaxation time means

Atomic units are used in the algebra, and $T$ stands for $k_BT$. A weak, uniform, static force $\mathbf F$ acts on electrons with velocity $\mathbf v=\nabla_k\varepsilon$. The phonons stay in equilibrium and have a single energy $\omega$, with Bose number $N=1/(e^{\omega/T}-1)$. In the steady state,

$$\mathbf F\cdot\nabla_k f=\sum_{k'}\left[W_{k'k}f'(1-f)-W_{kk'}f(1-f')\right],$$

where $W_{kk'}$ is the rate from $k$ to $k'$ and a prime marks a quantity at $k'$. Write the small deviation from the Fermi function $f_0$ as

$$f=f_0+f_0(1-f_0)\,\varphi/T .$$

Let $r=f/(1-f)$. Since $d\ln r=df/[f(1-f)]$, to first order $r=r_0(1+\varphi/T)$. The collision term is $\sum(1-f)(1-f')[W_{k'k}r'-W_{kk'}r]$. Its bracket vanishes in equilibrium, because $r_0\propto e^{-\varepsilon/T}$ and absorption and emission are in the ratio $N/(N+1)=e^{-\omega/T}$. Only the bracket therefore needs to be varied, and the collision term becomes

$$\frac1T\sum_{k'}W_{kk'}f_0(1-f_0')(\varphi'-\varphi).$$

On the left, $\mathbf F\cdot\nabla_kf_0=-\mathbf F\cdot\mathbf v\,f_0(1-f_0)/T$. Dividing both sides by $-f_0(1-f_0)/T$ gives

$$\mathbf F\cdot\mathbf v=\sum_{k'}W_{kk'}\frac{1-f_0'}{1-f_0}\,(\varphi-\varphi').\qquad(1)$$

An exact relaxation time exists if the right side equals $\varphi/\tau(\varepsilon)$ for every odd perturbation $\varphi(-\mathbf k)=-\varphi(\mathbf k)$, with the same $\tau$ each time. The obstacle is the term in $\varphi'$, scattering-in.

In the nondegenerate case this term has a direct meaning. With $\Gamma=\sum_{k'}W_{kk'}$, equation (1) reads

$$\varphi=\frac{\mathbf F\cdot\mathbf v}{\Gamma}+\sum_{k'}\frac{W_{kk'}}{\Gamma}\varphi'.$$

The first term is the mean work done by the force during the present free flight, and the second is the expected work after the next collision. So $\varphi$ is the work expected over the electron's whole future, evaluated along its unperturbed random path. A relaxation time equal to $1/\Gamma$ means that the next collision wipes out all expectation of further work.

## Deformation potential: nothing returns

For zero-order deformation-potential coupling the electron energy shifts by $D$ times the optical displacement. That displacement has squared quantum amplitude $1/(2\rho\omega V)$, with $\rho$ the mass density and $V$ the volume. Hence $|M|^2=D^2/(2\rho\omega V)$, independent of phonon wave vector, and

$$W^\pm_{kk'}=2\pi|M|^2n_\pm\,\delta(\varepsilon'-\varepsilon\mp\omega),\qquad n_+=N,\quad n_-=N+1 .$$

The upper sign is absorption, the lower emission. This rate depends on the two energies and on nothing else. If the band is even about the valley minimum, $\mathbf k'$ and $-\mathbf k'$ have equal energy and are reached equally often, while $\varphi'$ has opposite signs there. The scattering-in sum cancels in pairs. The Fermi factor in (1) also depends on energy only, so degeneracy does not disturb the cancellation.

What remains is $\varphi=\tau\,\mathbf F\cdot\mathbf v$. In the nondegenerate case

$$\frac1\tau=\frac{\pi D^2}{\rho\omega}\left[N g(\varepsilon+\omega)+(N+1)g(\varepsilon-\omega)\right],\qquad(2)$$

where $g$ is the density of states per spin and valley, zero at negative argument. For an ellipsoidal valley, set $k_i=\sqrt{m_i}\,p_i$, so that $\varepsilon=p^2/2$ and $d^3k=m^{3/2}d^3p$ with $m=(m_lm_t^2)^{1/3}$. Then $g=m^{3/2}\sqrt{2\varepsilon}/(2\pi^2)$. Anisotropic mass is no obstacle.

Inelasticity is fully present in (2): it decides which final energies are counted. It does not matter that the electron arrives at an energy with a different $\tau$, because it arrives with no average velocity.

The cancellation needs oddness. For an isotropic perturbation $\varphi=h(\varepsilon)$, the states $\pm\mathbf k'$ add, and electrons leaving one energy reappear at another. The time in (2) describes loss of current, not loss of energy.

## Polar coupling: a ladder of energies

Now let the band be spherical and the coupling depend on the angle $\theta$ between $\mathbf k$ and $\mathbf k'$. Put $\varphi=\tau(\varepsilon)\mathbf F\cdot\mathbf v$. Averaging $\mathbf v'$ over azimuth around $\mathbf k$ leaves its component along $\mathbf k$, so $\mathbf F\cdot\mathbf v'\to(k'/k)\cos\theta\,\mathbf F\cdot\mathbf v$. Dividing the nondegenerate form of (1) by $\mathbf F\cdot\mathbf v$,

$$1=S_{\rm out}(\varepsilon)\tau(\varepsilon)-\sum_\pm S^\pm_{\rm in}(\varepsilon)\,\tau(\varepsilon\pm\omega),\qquad(3)$$

$$S^\pm_{\rm out}=2\pi n_\pm g(\varepsilon\pm\omega)V\langle|M|^2\rangle,\qquad S^\pm_{\rm in}=2\pi n_\pm g(\varepsilon\pm\omega)V\frac{k'}{k}\langle|M|^2\cos\theta\rangle .$$

Brackets denote the average over solid angle, and $S_{\rm out}=S_{\rm out}^++S_{\rm out}^-$.

Equation (3) gives the criterion. Suppose its right side were $\lambda(\varepsilon)\tau(\varepsilon)$ for every function $\tau$. Choose a $\tau$ that vanishes at $\varepsilon$ and $\varepsilon-\omega$ but not at $\varepsilon+\omega$. The supposed form gives zero, while (3) gives $-S_{\rm in}^+\tau(\varepsilon+\omega)$. Hence $S_{\rm in}^+$ must vanish, and likewise $S_{\rm in}^-$. For inelastic scattering in a spherical band, a local relaxation time of the current therefore exists if and only if the average of $|M|^2\cos\theta$ is zero for each allowed transition.

The polar matrix element follows from the lattice part of the static interaction between two unit charges, $(4\pi/q^2)(1/\epsilon_0-1/\epsilon_\infty)=-4\pi\kappa/q^2$. Exchange of a phonon at zero frequency gives $-2V|M|^2/\omega$. Equating the two,

$$V|M|^2=\frac{2\pi\omega\kappa}{q^2},\qquad \kappa=\frac1{\epsilon_\infty}-\frac1{\epsilon_0}.$$

With $q^2=a-bx$, $a=k^2+k'^2$, $b=2kk'$, $x=\cos\theta$, the angular averages of $1/q^2$ and $x/q^2$ are

$$A_0=\frac12\int_{-1}^1\frac{dx}{a-bx}=\frac1{2b}\ln\frac{a+b}{a-b}=\frac Lb,\qquad L=\ln\frac{k+k'}{|k-k'|},$$

$$A_1=\frac12\int_{-1}^1\frac{x\,dx}{a-bx}=\frac{aA_0-1}{b}.$$

The last step uses $x/(a-bx)=-1/b+(a/b)/(a-bx)$. Small $q$ is favoured, so forward angles outweigh backward ones and $A_1>0$. With $g=mk'/(2\pi^2)$ at the final energy,

$$S^\pm_{\rm out}=\frac{m\omega\kappa\,n_\pm L}{k},\qquad \frac{S^\pm_{\rm in}}{S^\pm_{\rm out}}=\frac{k'}k\left(\frac ab-\frac1L\right).\qquad(4)$$

The electron keeps part of its direction but moves to another energy, where its further fate is governed by $\tau(\varepsilon\pm\omega)$. Each $\tau(\varepsilon)$ is tied to its neighbours on a ladder of spacing $\omega$. The ladder can be solved as a linear system, so the polar problem does have a definite solution; what it lacks is a local collision rate.

Angular preference of the other sign also destroys locality: for $|M|^2\propto q^2$ the first moment is $-b/3$. This was tested by differentiating the full collision integral, Fermi factors included, at $\varepsilon=2T$, $\omega=1.4T$ and chemical potential $T$. Two perturbations were compared, with $\tau$ constant and with $\tau\propto\varepsilon$. The apparent decay rate of the second, divided by that of the first, was 1 for constant coupling, 0.705 for $1/q^2$ and 1.139 for $q^2$. For isotropic perturbations with the energy shapes $\sqrt\varepsilon$ and $\varepsilon^{3/2}$ under constant coupling the ratio was −17.8; not even the sign is common.

## The ladder in numbers

Take rough GaAs values: $m=0.067$, $\omega=0.036$ eV, $\epsilon_\infty=10.9$, $\epsilon_0=12.9$, at 300 K, where $T=0.02585$ eV and $N=0.331$. At $\varepsilon=0.050$ eV, absorption leads to 0.086 eV. There $k'/k=\sqrt{0.086/0.050}=1.311$, $a/b=1.037$ and $L=2.004$, so (4) gives $S_{\rm in}/S_{\rm out}=1.311(1.037-0.499)=0.706$. The rates are 2.201 ps⁻¹ out and 1.553 ps⁻¹ in. Emission leads to 0.014 eV, with 5.206 ps⁻¹ out and 0.993 ps⁻¹ in.

The solved ladder has $\tau=0.589$, 0.264 and 0.239 ps at 0.014, 0.050 and 0.086 eV. Equation (3) at the middle rung reads

$$7.407\times0.2641-1.553\times0.2391-0.993\times0.5891=1.956-0.371-0.585=1.00 .$$

Without the return terms, $\tau$ would be $1/7.407=0.135$ ps, about half the solved value.

Can the solved $\tau(\varepsilon)$ be used as a relaxation time after all? A different driving force decides. With a temperature gradient and a density gradient, the force in (1) is replaced by $\mathbf F-\nabla\mu-(\varepsilon-\mu)\nabla T/T$, where $\mu$ is the chemical potential. Choosing $\mathbf F=\nabla\mu-\mu\nabla T/T$ leaves $-(\varepsilon/T)\nabla T$, a force weighted by energy. Dividing the response by this weight gives times of 1.017, 0.250 and 0.212 ps on the same rungs. The lowest has risen by a factor 1.73. From 0.014 eV the electron can only absorb, and the returning contribution from 0.050 eV now carries the extra weight $0.050/0.014=3.6$. In a local theory the weight would cancel.

For Ge, rough values are $m_l=1.6$, $m_t=0.08$, $D=5.5$ eV/Å, $\omega=0.037$ eV and $\rho=5.3$ g/cm³. At 0.050 eV absorption contributes 0.163 ps⁻¹ and emission 0.264 ps⁻¹. Their ratio is $e^{\omega/T}\sqrt{0.013/0.087}=4.18\times0.387=1.62$, as (2) requires. The sum gives $\tau=2.34$ ps, whatever the odd perturbation.

The mobility follows from averaging the velocity along the force over $f-f_0$. In the nondegenerate case, with $\langle v_z^2\rangle=2\varepsilon/(3m_c)$ at fixed energy,

$$\mu_{\rm mob}=\frac{2}{3m_cT}\,\frac{\int\varepsilon^{3/2}\tau e^{-\varepsilon/T}d\varepsilon}{\int\varepsilon^{1/2}e^{-\varepsilon/T}d\varepsilon}.$$

For GaAs $m_c=m$. For the four Ge valleys together $1/m_c=(1/m_l+2/m_t)/3$, or $m_c=0.117$. The results are 9702 cm²/Vs for GaAs and 51,190 cm²/Vs for Ge. Random flights, with scattering angles drawn from the coupling itself and the future work added up, gave $9767\pm72$ and $51{,}078\pm234$ cm²/Vs (one standard error).

## Two limits

When $T\ll\omega$, a thermal electron can only absorb, at a rate proportional to $N$, and then emits almost at once. To leading order in $N$, the upper rung has $\tau(\varepsilon+\omega)=(S_{\rm in}^-/S_{\rm out}^-)\tau(\varepsilon)$, evaluated at $\varepsilon+\omega$. Inserting this in (3), the factors $k'/k$ and $k/k'$ cancel:

$$\tau(\varepsilon)=\frac{1}{S_{\rm out}^+}\,\frac1{1-(A_1/A_0)^2}.$$

For $k\ll k'$, $A_1/A_0\approx b/(3a)\approx2k/(3k')$, whose square is $4\varepsilon/(9\omega)$. The out-scattering rate tends to a constant there, and the mobility weight $\varepsilon^{3/2}e^{-\varepsilon/T}$ has mean energy $5T/2$. The full mobility exceeds the out-scattering one by the factor $1+10T/(9\omega)$, which is 1.08 at 30 K; the ladder gives 1.073. The shortcut thus becomes good when the kick of absorption and emission leaves a slow electron with little memory of its direction.

In the opposite limit, $\omega\ll T$ and $\omega\ll\varepsilon$, the neighbouring rungs merge. For smooth $\tau$ the returning terms can be combined with the outgoing ones, and

$$\frac1\tau=2\pi g(2N+1)V\langle|M|^2(1-\cos\theta)\rangle=\frac{m\omega\kappa(2N+1)}{k},$$

since $(1-\cos\theta)/q^2=1/(2k^2)$. A relaxation time of the current is restored, but it is not the out-scattering time. The latter is shorter by the factor $L\approx\ln(4\varepsilon/\omega)$, which grows with energy. From 100 to 400 K, $T/\omega$ runs from 0.24 to 0.96 in GaAs. At 100 K the low-temperature form of $\tau$, used on the two lowest rungs, still gives 98% of the solved mobility. At 300 K neither limit is accurate: the low-temperature form on the same two rungs gives 48% of the solved mobility, and the merged-rung form on all rungs gives 53%. Part of the first shortfall comes from the missing higher rungs, since even the solved $\tau$ gives only 76% when restricted to the two lowest. Over the whole range the computed ratio of full to out-scattering mobility rises from 1.22 at 100 K to 1.77 at 300 K and 2.01 at 400 K. In a spherical band, failure of locality for the current thus takes both ingredients, a finite energy step and a nonzero first moment.

## Real layers

The GaAs result lies near the room-temperature mobility of pure material, roughly 8000 to 9000 cm²/Vs. The Ge result is more than ten times too high against roughly 4000 cm²/Vs, because optical phonons are not the main scatterers there. Adding acoustic phonons lowers it to about 5600 cm²/Vs, and intervalley phonons as well to about 4500 cm²/Vs. Within the isotropic, quasi-elastic acoustic model and constant intervalley coupling, these rates simply add to (2). In GaAs, adding only acoustic phonons to the polar ones lowers the mobility to about 8900 cm²/Vs, and adding only $10^{16}$ cm⁻³ ionized impurities lowers it to about 8100 cm²/Vs. Degeneracy at that density changes the polar-only mobility by −0.4%.

Other omissions in GaAs are nonparabolicity, which raises the velocity mass by 7.8% at $2.5T$ and lowers the polar-only mobility by about 11% (with the Bloch overlap factor left at one), a polaron mass rise of 1.2% in the zero-temperature formula, a squared ratio of plasmon to phonon energy of 0.015, which measures screening, and piezoelectric scattering, whose effect is not sized here. The level broadening at 0.050 eV is 0.19 of $T$, so "exact" refers to the Boltzmann equation, not to the underlying quantum dynamics. At 0.1 kV/cm the estimated rise in electron temperature is 0.08% in GaAs but 6.5% in the optical-phonon-only Ge model, where linear response calls for a smaller field. A smaller field is not enough by itself. Phonons of a single energy do not move electrons from one ladder to another, so the mobilities above presuppose some other weak process, such as acoustic-phonon or electron-electron scattering, that keeps $f_0$ thermal. Without it even a vanishing field sets the populations of the ladders, and the mobilities above need not apply.

A GaAs layer 100 nm thick has a lowest subband spacing of $0.065T$, so bulk states are reasonable. The bulk mobility need not be: the mean free path, weighted by contribution to the mobility, is about 200 nm, and fully diffuse surfaces would lower the polar-only mobility of this layer to about 5200 cm²/Vs. In a 10 nm well bulk states fail too, but the parity argument carries over to the in-plane wave vector. Constant deformation coupling, summed over the phonon wave vector across the well, has no in-plane angular preference. Polar coupling to bulk phonons keeps one: for absorption from $\varepsilon=T$ in an ideal 10 nm GaAs well, the first angular moment is 0.48 of the zeroth. Interface scattering in such a well is not sized here. The remaining values are in the numerical output.

## Table of computed values

```
Temperature: 300 K
Thermal energy: 0.02585 eV
GaAs mass: 0.067 m_e
GaAs phonon energy: 0.036 eV
GaAs eps_inf, eps_0: 10.9, 12.9
GaAs Bose number: 0.3306
Ge masses l, t, dos, cond: 1.6, 0.08, 0.2172, 0.1171 m_e
Ge phonon energy: 0.037 eV
Ge optical D: 5.5 eV/angstrom
Ge mass density: 5.3 g/cm3
GaAs acoustic potential, stiffness: 8 eV, 140 GPa
Ge acoustic potential, stiffness: 11 eV, 150 GPa
Ge intervalley D, phonon: 3 eV/angstrom, 0.028 eV
Decay-rate ratio for two energy shapes (model units):
  odd, constant coupling: 1
  odd, 1/q^2 coupling: 0.7046
  odd, q^2 coupling: 1.1391
  isotropic, constant coupling: -17.763
GaAs 0.050 eV absorption out, in: 2.2008, 1.5530 1/ps
GaAs 0.050 eV emission out, in: 5.2062, 0.9932 1/ps
Ge 0.050 eV absorption out, in: 0.1632, 0.0000 1/ps
Ge 0.050 eV emission out, in: 0.2639, 0.0000 1/ps
GaAs 0.014 eV tau out-only, field, heat: 0.4091, 0.5891, 1.0170 ps
GaAs 0.050 eV tau out-only, field, heat: 0.1350, 0.2641, 0.2498 ps
GaAs 0.086 eV tau out-only, field, heat: 0.1137, 0.2391, 0.2125 ps
Ge tau at 0.050 eV: 2.341 ps
GaAs polar mobility, full: 9702 cm2/Vs
GaAs polar mobility, out-only: 5467 cm2/Vs
GaAs random flights: 9767 +- 72 cm2/Vs
Ge optical mobility: 5.119e+04 cm2/Vs
Ge random flights: 51078 +- 234 cm2/Vs
GaAs full/out-only mobility at 30 K: 1.073
GaAs full/out-only mobility at 100 K: 1.219
GaAs full/out-only mobility at 300 K: 1.775
GaAs full/out-only mobility at 400 K: 2.007
10 nm GaAs well, first/zeroth moment: 0.4835
Neglected effects (carriers = impurities):
Density: 1e+16 cm^-3
GaAs mobility with acoustic: 8897 cm2/Vs
GaAs mobility with impurities: 8070 cm2/Vs
GaAs degeneracy change of mobility: -0.387 %
GaAs nonparabolic mass rise at 2.5 kT: 7.8 %
GaAs electron heating at 0.1 kV/cm: 0.0843 %
Ge mobility with acoustic: 5575 cm2/Vs
Ge mobility with impurities: 2.678e+04 cm2/Vs
Ge degeneracy change of mobility: -0.0392 %
Ge nonparabolic mass rise at 2.5 kT: 3.9 %
Ge electron heating at 0.1 kV/cm: 6.47 %
Ge mobility with intervalley: 1.723e+04 cm2/Vs
Ge mobility, acoustic + intervalley: 4548 cm2/Vs
GaAs (plasmon/phonon energy)^2: 0.015
GaAs level broadening / kT at 0.050 eV: 0.19
GaAs polaron mass rise: 1.2 %
GaAs L/Gamma population (gap 0.29 eV): 0.00032
GaAs 100 nm subband spacing / kT: 0.065
```
